\section*{How the set time responds to nucleation and growth}

An amorphous mark of radius $R$ in Sc-doped Sb$_2$Te$_3$ with enhanced nucleation is enclosed by a crystalline rim and held at constant temperature. How does its set time respond when the nucleation rate, the growth velocity, or both are changed?

\subsection*{Model}

From $t=0$, point nuclei appear at random in amorphous material at a steady rate $I$ per volume. Every crystal front, including the rim, advances at the same velocity $u$. The set time $t_s$ is the time at which the expected crystalline fraction $X$ reaches $1/2$.

A point farther than $ut$ from the rim is still amorphous if no nucleus born at $t'$ lies within $u(t-t')$ of it. All these spheres lie inside the mark, so the mean number of such nuclei is
\begin{equation}
N=\int_0^t I\,\frac{4\pi}{3}u^3(t-t')^3\,dt'=\frac{\pi}{3}Iu^3t^4 .
\end{equation}
Here nuclei are counted as if they also appeared in crystallized regions. This changes nothing, because their growth never overtakes the front that has already passed. Poisson statistics give the survival probability $e^{-N}$. The points not reached by the rim fill a fraction $(1-ut/R)^3$ of the mark, hence
\begin{equation}
1-X=\left(1-\frac{ut}{R}\right)^3\exp\left(-\frac{\pi}{3}Iu^3t^4\right),\qquad ut<R .
\end{equation}

The rim factor and the nucleation factor fall to $1/2$ at
\begin{equation}
t_r=\frac{aR}{u},\qquad t_n=\left(\frac{3\ln 2}{\pi Iu^3}\right)^{1/4},\qquad a=1-2^{-1/3}.
\end{equation}
The crossover radius is defined by $t_r=t_n$:
\begin{equation}
R_c=\frac{1}{a}\left(\frac{3\ln 2}{\pi}\right)^{1/4}\left(\frac{u}{I}\right)^{1/4}
=4.37\left(\frac{u}{I}\right)^{1/4}.
\end{equation}
With $x=t_s/t_n$ and $\rho=R/R_c$, the condition $X=1/2$ becomes
\begin{equation}
\left(1-\frac{ax}{\rho}\right)^3 2^{-x^4}=\frac12 .
\end{equation}
Both factors are below 1, so $t_s$ is shorter than either $t_r$ or $t_n$. For $\rho\to0$ it approaches $t_r$ (growth-dominated); for $\rho\to\infty$ it approaches $t_n$ (nucleation-dominated).

\subsection*{The changes}

\begin{itemize}
\item[(a)] $I$ is multiplied by 16, with $u$ fixed.
\item[(b)] $u$ is halved, with $I$ fixed.
\item[(c)] $I$ is multiplied by 8 and $u$ is halved.
\item[(d)] $I$ is multiplied by 32 and $u$ is halved.
\end{itemize}

\subsection*{Prediction by reasoning}

Let $z=ut_s/R$, $g=3z/(1-z)$ and $k=\pi Iu^3t_s^4/3$. Differentiating the logarithm of the condition $X=1/2$ gives
\begin{equation}
\frac{\partial\ln t_s}{\partial\ln I}=-\frac{k}{g+4k},\quad
\frac{\partial\ln t_s}{\partial\ln u}=-\frac{g+3k}{g+4k},\quad
\frac{\partial\ln t_s}{\partial\ln R}=\frac{g}{g+4k}.
\end{equation}
Since $g$ and $k$ are positive, these exponents lie between $-1/4$ and 0, between $-1$ and $-3/4$, and between 0 and 1.

(a) The set time falls, by a factor between 1 (small marks) and 2 (large marks). The crossover radius halves.

(b) The set time rises, by a factor between $2^{3/4}$ (large marks) and 2 (small marks). The crossover radius falls by the factor $2^{1/4}$.

(c) The product $Iu^3$ is unchanged, and so is $t_n$, while $t_r$ doubles. Because $t_s$ depends on $u/R$ and $Iu^3$ alone, the effect equals that of doubling $R$ at fixed $I$ and $u$. The set time rises by a factor between 1 (large marks) and 2 (small marks), despite the faster nucleation.

(d) Now $Iu^3$ is four times larger, so $t_n$ falls by the factor $\sqrt2$, while $t_r$ doubles. The sign depends on size: marks far below the crossover set more slowly, and marks far above it set faster.

\subsection*{Calculation}

The reference state has the assumed values $I=$ 0.0001 nm$^{-3}$\,ns$^{-1}$ and $u=$ 1 nm/ns. They give $t_n=$ 9.02 ns and $R_c=$ 43.7 nm. Two marks, with radii of 10 nm and 100 nm, lie on opposite sides of the crossover. Solving the equation for $x$ in each state gives the following set times; the ratios refer to the reference state.

\begin{center}
\begin{tabular}{lccccc}
\hline
 & $R_c$ & \multicolumn{2}{c}{$R=$ 10 nm} & \multicolumn{2}{c}{$R=$ 100 nm}\\
State & (nm) & $t_s$ (ns) & ratio & $t_s$ (ns) & ratio\\
\hline
Reference & 43.7 & 2.06 & 1 & 8.06 & 1\\
(a) & 21.9 & 1.99 & 0.968 & 4.28 & 0.531\\
(b) & 36.8 & 4.11 & 2.00 & 13.8 & 1.72\\
(c) & 21.9 & 3.99 & 1.94 & 8.56 & 1.06\\
(d) & 15.5 & 3.70 & 1.80 & 6.15 & 0.763\\
\hline
\end{tabular}
\end{center}

Every ratio in rows (a) to (c) lies within its predicted bounds. In row (d) the small mark sets more slowly and the large mark faster. In this model, halving $u$ while $I$ rises by the factor 32 therefore speeds up the large mark and slows down the small one; when $I$ rises by the factor 8, it slows down both.